# Complex bands from a quadratic eigenproblem and the interband tunnelling branch

## Two bands first

Consider one conduction and one valence state coupled linearly in the wave number $k$ along the current. Atomic units are used in the algebra ($\hbar=m_0=e=1$), and the valence edge is the zero of energy:

$$H(k)=\begin{pmatrix}E_g & iPk\\ -iPk & 0\end{pmatrix}.$$

A solution at energy $E$ requires $\det(H-E)=0$. The product of the off-diagonal elements is $(iPk)(-iPk)=P^2k^2$, so

$$-E(E_g-E)-P^2k^2=0,\qquad k^2=-\frac{E(E_g-E)}{P^2}.$$

Inside the gap $k^2<0$. With $k=i\kappa$, the wave decays as $e^{-\kappa x}$, where

$$\kappa(E)=\frac{\sqrt{E(E_g-E)}}{P}.$$

This function vanishes at both edges and peaks at midgap. It is one loop joining the valence band to the conduction band, and an electron tunnelling between the bands decays along it.

Now add a heavy-hole state with energy $-k^2/(2m_h)$ and no coupling to the other two. It contributes $\kappa=\sqrt{2m_hE}$, which also starts at the valence edge but keeps growing and never returns to zero at $E_g$. Both are valid evanescent solutions, yet only the first connects the bands. A scheme for many bands therefore has two tasks: find all roots $k$ at given $E$, then decide which one connects.

## The quadratic problem and its linear form

Let the Hamiltonian be an $N\times N$ matrix polynomial,

$$H(k)=A_0+A_1k+A_2k^2,$$

with Hermitian coefficients and a fixed real in-plane wave vector. At prescribed real $E$ the unknown is $k$:

$$Q(k)c=0,\qquad Q(k)=A_2k^2+A_1k+A_0-E.$$

Define $v=kc$. Then $A_2k^2c=kA_2v$ and $A_1kc=A_1v$, so the equation reads $kA_2v=-(A_0-E)c-A_1v$. Together with the definition of $v$ this is

$$\begin{pmatrix}0&I\\-(A_0-E)&-A_1\end{pmatrix}\begin{pmatrix}c\\v\end{pmatrix}
=k\begin{pmatrix}I&0\\0&A_2\end{pmatrix}\begin{pmatrix}c\\v\end{pmatrix}.$$

Call the matrices $L_0$ and $L_1$. No root is gained or lost. For $k\ne0$, eliminate the upper left block $-kI$ of $L_0-kL_1$. Its Schur complement is

$$-A_1-kA_2-\frac{A_0-E}{k}=-\frac{Q(k)}{k},$$

and hence

$$\det(L_0-kL_1)=(-k)^N\left(-\frac1k\right)^N\det Q(k)=\det Q(k).$$

Both sides are polynomials, so the identity also holds at $k=0$.

If $A_2$ is invertible there are $2N$ finite roots. If it is singular, the degree of $\det Q$ drops and the missing roots are infinite eigenvalues of the pencil. One keeps the generalized form, without inverting $A_2$, and discards them. The method needs $\det Q$ not to vanish for every $k$. An uncoupled flat band violates this at its own energy.

Since the coefficients are Hermitian, $Q(k)^\dagger=Q(k^*)$. Roots thus come as $k$ and $k^*$: each decaying solution has a growing partner.

## Coefficients for a zincblende semiconductor

The basis is one $S$ orbital and $X,Y,Z$, each with two spins, so $N=8$. Without spin-orbit coupling the elements are

$$H_{SS}=E_g+\tfrac12ak^2,\quad H_{Sj}=iPk_j,\quad H_{jS}=-iPk_j,$$

$$H_{jj}=-\tfrac12\left[\ell k_j^2+t(k^2-k_j^2)\right],\quad H_{ij}=-\tfrac12nk_ik_j\ (i\ne j).$$

Here $k^2=k_x^2+k_y^2+k_z^2$ is continued to complex values without complex conjugation. A conjugate would destroy the polynomial form.

Spin-orbit coupling adds $(\Delta/3)(\mathbf L\cdot\boldsymbol\sigma-1)$ to the $p$ states. With $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34$, one finds $1$ for $J=\tfrac32$ and $-2$ for $J=\tfrac12$. The edges are then at $0$ and $-\Delta$.

The remote coefficients must not count the $S$–$P$ coupling twice. To second order, the $S$ state pushes the longitudinal $p$ state down by $P^2k^2/E_g=\tfrac12(E_P/E_g)k^2$, with $E_P=2P^2$. The Luttinger parameters describe the total curvature, so this part is subtracted:

$$\ell=\gamma_1+4\gamma_2-\frac{E_P}{E_g},\quad t=\gamma_1-2\gamma_2,\quad n=6\gamma_3-\frac{E_P}{E_g}.$$

For $k$ along $z$, the $Z$ orbital has weight $\tfrac23$ in the $J=\tfrac32$ edge and $\tfrac13$ in the $J=\tfrac12$ edge. The electron mass therefore obeys

$$\frac1{m_c}=a+E_P\left[\frac{2/3}{E_g}+\frac{1/3}{E_g+\Delta}\right]
=a+E_P\frac{E_g+2\Delta/3}{E_g(E_g+\Delta)}.$$

This fixes $E_P$ once $a$ is chosen. For the light hole, $\tfrac23\ell+\tfrac13t+\tfrac23E_P/E_g=\gamma_1+2\gamma_2$, so its inverse mass is independent of $E_P$, as it must be.

The model omits inversion-asymmetry terms. For real $k$, inversion combined with time reversal makes every band double, and the characteristic polynomial is a square, $\det(H-E)=p(k,E)^2$. Because it is monic in $E$, the coefficients of $p$ follow recursively as polynomials in $k$. The square survives continuation to complex $k$, so every root is double there too.

### A limit with a singular coefficient

Set $a=\ell=t=n=0$, so that $A_2=0$. For $k$ along $z$, eliminating the $p$ states gives

$$E-E_g=P^2k^2\left[\frac{2/3}{E}+\frac{1/3}{E+\Delta}\right]
=P^2k^2\frac{E+2\Delta/3}{E(E+\Delta)},$$

$$\kappa^2=\frac{E(E_g-E)(E+\Delta)}{P^2(E+2\Delta/3)}.$$

For $\Delta=0$ this is the two-band loop. The pencil reproduced the formula at 0.2, 0.7 and 1.2 eV within a relative error of $10^{-6}$, despite its infinite eigenvalues. At $E=0$ the heavy hole is an uncoupled flat band in this limit and the pencil is singular; energies inside the gap avoid that point.

## Following the connecting branch

Take zero in-plane wave vector. Just below the conduction edge, the conduction root is the one nearest $k=0$. From there it is followed downwards by the continuity of its null space.

Near an edge $\kappa$ varies as the square root of the energy distance, so a uniform energy mesh resolves it poorly. Let $E_v$ and $E_c$ be the edges to be joined, and set

$$E=E_v+\frac{E_c-E_v}{2}(1-\cos\theta),\qquad 0<\theta<\pi.$$

Since $E-E_v=(E_c-E_v)\sin^2(\theta/2)$, the square root becomes linear in $\theta$ at the valence end, and likewise at the other end.

```
build A0, A1, A2; find the band edges at k = 0
for midpoint angles theta, from conduction to valence edge:
    E = energy(theta)
    solve L0 y = k L1 y
    discard infinite k; keep Im k > 0; normalize c
    if first energy:
        choose the k of smallest modulus
    else:
        choose the c with largest squared overlap
            with the previous null space
        if that overlap < 0.9: refine the mesh
    store k
    null space = last two right singular vectors of Q(k)
check that k tends to zero at the valence edge
```

The singular value decomposition is needed because the eigenvectors of a double root are arbitrary within a two-dimensional space. Comparing individual vectors between energies would have no meaning.

### Slope and branch point

Let the columns of $R$ span the right null space of $Q$, and those of $L$ the left one, so $L^\dagger Q=0$. Differentiate $QR=0$ with respect to $E$:

$$\left[(2kA_2+A_1)\frac{dk}{dE}-I\right]R+Q\frac{dR}{dE}=0.$$

Multiplication by $L^\dagger$ removes the last term:

$$L^\dagger(2kA_2+A_1)R\,\frac{dk}{dE}=L^\dagger R.$$

At the top of the loop $dk/dE=0$, hence $L^\dagger R=0$. Nothing singular happens to the fixed-energy problem there.

The opposite view, $H(i\kappa)$ at fixed $\kappa$, proves the connection independently. By inversion symmetry the characteristic polynomial is even in $k$; its coefficients are real for real $k$ and remain real at $k=i\kappa$. Eigenvalues are therefore real or occur in conjugate pairs. As $\kappa$ grows from zero, the conduction level falls, the light-hole level rises, and they stay real until they meet. Near the maximum $\kappa_b-\kappa\propto(E-E_b)^2$, so the two levels approach as $E_b\pm\text{const}\sqrt{\kappa_b-\kappa}$ and merge. The conduction and light-hole levels are thus two sheets of one branch.

## From the loop to a tunnelling exponent

In a uniform force $F$ the band edges tilt, and the energy measured from the local valence edge changes by $dE=F\,dx$. To leading semiclassical order the amplitude falls by $\exp(-\int\kappa\,dx)$, and the probability is

$$T\simeq e^{-B/F},\qquad B=2\int_0^{E_g}\kappa(E)\,dE.$$

The integral is the area under the loop. Slicing the same area at constant $\kappa$ gives

$$B=2\int_0^{\kappa_b}\left[E_c(i\kappa)-E_v(i\kappa)\right]d\kappa,$$

where $E_c$ and $E_v$ are now the two merging levels. The first form uses fixed-energy roots, the second ordinary diagonalization.

For two bands, $\int_0^{E_g}\sqrt{E(E_g-E)}\,dE$ is the area of a half disc of radius $E_g/2$, namely $\pi E_g^2/8$. So $B=\pi E_g^2/(4P)$. Near an edge $\kappa^2\simeq E_gE/P^2=2mE$, which gives $m=E_g/(2P^2)$ for both bands and a reduced mass $m_r=E_g/(4P^2)$. Eliminating $P$,

$$B_{\rm two}=\frac{\pi}{2}\sqrt{m_r}\,E_g^{3/2}.$$

The semiclassical step can be judged against the full dynamics of the same Hamiltonian. A uniform force moves the wave number as $dk/dt=F$, so the Schrödinger equation becomes

$$iF\frac{d\psi}{dk}=H(k)\psi.$$

One starts in the conduction band at large negative $k$ and sums the probability found in the valence bands at large positive $k$. The evolution is unitary, so the total transfer in the reverse direction is the same.

## Worked example: a GaAs p-i-n tunnel diode

The current runs along [001] through a 100 angstrom intrinsic layer at 2 MV/cm, which is a force of 0.02 eV/angstrom. The model inputs, chosen near room-temperature values, are $E_g=1.42$ eV, $\Delta=0.34$ eV, $m_c=0.067$ and $\gamma_{1,2,3}=7.0,\,2.1,\,2.9$. The choice $a=1$ gives

$$E_P=\left(\frac1{0.067}-1\right)\frac{1.42\times1.76}{1.647}\simeq21.1\ \text{eV},$$

and $\ell=7.0+8.4-21.135/1.42\simeq0.516$. The slopes of $\kappa^2$ at the edges return masses of 0.0893 for the light hole, which is $1/11.2$, and 0.0670 for the electron.

| $E$ (eV) | loop $\kappa$ (1/angstrom) | next $\kappa$ (1/angstrom) |
|---|---|---|
| 0.10 | 0.0452 | 0.0968 |
| 0.40 | 0.0753 | 0.1936 |
| 0.71 | 0.0815 | 0.2580 |
| 1.00 | 0.0732 | 0.3062 |
| 1.30 | 0.0441 | 0.3491 |

The next root is the heavy hole, $\kappa=\sqrt{2E/t}$: it doubles when $E$ rises from 0.10 to 0.40 eV and does not return. The loop peaks at 0.676 eV, slightly below midgap, with $\kappa_b=0.0816$ per angstrom. The merging levels of $H(i\kappa)$ give the same value. The shortest amplitude decay length is $1/\kappa_b=12.3$ angstrom, or 1.23 nm.

Both area formulas give $B=0.1832$ eV/angstrom, equivalent to a field of 18.3 MV/cm. Therefore

$$\frac BF=\frac{0.1832}{0.02}\simeq9.16,\qquad e^{-B/F}\simeq1.05\times10^{-4}.$$

The two-band formula gives 0.1884 eV/angstrom, about 3% more. Divided by the force, this small difference lowers the probability by about 23%.

The full evolution, run from $k=-3$ to $3$ per angstrom, gives $9.6\times10^{-5}$, which is 8 to 9% below the semiclassical value. Measured as $-\ln T/(B/F)$, the ratio is 1.006, 1.009 and 1.016 at 1.5, 2 and 3 MV/cm; the last digit is uncertain by about one unit because the run starts and ends at finite $k$. The relative error of the exponent shrinks as the field is lowered, but the probability itself stays 7 to 10% low over this range. With $\Delta=0$, and the gap and $E_P$ held fixed, the ratio at 2 MV/cm is 1.0001, so the deviation is tied to the spin-orbit splitting. That it comes from field-induced mixing of light-hole and split-off states is a conjecture.

### Beside a real device

The inputs are typical of GaAs, and a field of a few MV/cm is the regime of tunnel junctions. The layer drops $0.02\times100=2.00$ eV, which leaves a window of $2.00-1.42=0.58$ eV in which valence states on one side face conduction states on the other. Tunnelling from valence to conduction states needs the former filled and the latter empty, so with degenerately doped contacts only part of this window contributes. A carrier gains at most 0.58 eV from the layer after tunnelling. This is less than the gap, so a tunnelled carrier cannot impact-ionize inside the layer. A minority electron that enters the conduction band from the p side crosses the whole layer and gains 2.00 eV, so the argument does not cover it.

These figures assume ideal contacts. The field must end in depleted regions of the doped contacts, of width $\varepsilon F/(eN)$ and drop half the field times that width. With a permittivity of 13 this is about 140 angstrom and 1.4 V per contact at $N=10^{19}$ cm$^{-3}$, and about 14 angstrom and 0.14 V at $10^{20}$ cm$^{-3}$. Unless the contacts are very heavily doped, the window and the energy gained are therefore larger than 0.58 eV and can exceed the gap. Real layers do not have a uniform field either. A background doping of $10^{17}$ cm$^{-3}$, with a rough permittivity of 13, changes the field by 0.014 MV/cm across the layer. Even a uniform shift of that full size would change the exponent by only about 0.06. A heavily doped junction without an intrinsic layer departs much further from uniformity and needs $\int\kappa\,dx$ along its actual potential. Heating by 50 K, at a rough gap shift of 0.45 meV/K and with $E_P$, $\Delta$, $a$, $\ell$, $t$ and $n$ fixed, lowers the gap by 0.0225 eV and multiplies the probability by 1.32. The factor is smaller if the electron mass and the Luttinger parameters are held fixed instead. Gap narrowing by dopants acts in the same direction. Phonon- and trap-assisted tunnelling and interface effects are not sized here.

Direction also matters. $B$ is 0.177 eV/angstrom along [110] and 0.175 along [111], so at the same field the probability exceeds the [001] value by factors of about 1.4 and 1.5.

### In-plane motion

If the valence terms are rotationally invariant, $E$ depends on $k_z^2+q^2$, where $q$ is the in-plane wave number. At fixed $E$, $\kappa^2$ then rises by $q^2$. Invariance requires the valence matrix to have the form $-\tfrac12[tk^2\delta_{ij}+(\ell-t)k_ik_j]$, that is, $n=\ell-t$. Imposing this gives a growth coefficient of 1.00000 at midgap. The actual GaAs parameters give $g=1.32$ at $q=0.01$ per angstrom (about 1.31 for smaller $q$), so warping of the valence band is responsible for the excess.

Using $\delta\kappa\simeq gq^2/(2\kappa)$ throughout the gap, the exponent rises by

$$\frac2F\int\delta\kappa\,dE=\frac{gq^2}{F}\int_0^{E_g}\frac{dE}{\kappa}.$$

It reaches one at $q\simeq0.024$ per angstrom. This is an estimate of the exponent only, with the growth coefficient taken at its midgap value. It does not fix the probability at finite $q$: at this $q$ and 2 MV/cm the full evolution lowers the probability to about half its $q=0$ value, not to $1/e$.

## Failure modes

**Choosing the smallest $\kappa$.** In the unstrained example this rule agrees with tracking at all mesh energies. It fails when the heavy hole lies on top. Add a tetragonal splitting $\mathrm{diag}(s,s,-2s)$ to $X,Y,Z$, with $s=0.05$ eV. The heavy-hole edge moves to $s=0.050$ eV. The light hole has diagonal shift $-s$ and couples to the split-off state by $\sqrt2s$, so its edge is

$$-\frac{s+\Delta}{2}+\sqrt{\left(\frac{\Delta-s}{2}\right)^2+2s^2}\simeq-0.034\ \text{eV}.$$

At 0.059 eV the smallest $\kappa$ is 0.029 per angstrom and belongs to the heavy hole, while the tracked branch has 0.049. For $k$ along $z$ the angular momentum about $z$ is conserved, so the two do not mix. The tracked branch carries no heavy-hole weight beyond rounding error and ends at the light-hole edge. The minimum over roots would switch between unrelated solutions and underestimate the decay.

**Spurious propagating roots.** At large $k$ along $z$, the $S$–$Z$ block gives

$$\left(\tfrac12ak^2\right)\left(-\tfrac12\ell k^2\right)-P^2k^2\simeq0,\qquad k^2\simeq-\frac{4P^2}{a\ell}.$$

For $a\ell>0$ this root is strongly evanescent; it is the 3.37 per angstrom found at midgap. For $a\ell<0$ it is real, and a false propagating state appears in the gap. Choosing $a=0.2$ and refitting $E_P$ to the same electron mass gives $\ell=-0.339$ and a real root at 9.29 per angstrom. The tracked branch ignores it, and $B$ changes by only 0.03%. A device calculation that admits every real root as a channel would not be so protected.

**Crossings and edges.** If a mesh energy falls on a crossing of uncoupled branches, the null space has four dimensions and the choice is ambiguous; shifting the mesh cures it. At an edge $k$ and $-k$ coalesce. A perturbation $\delta$ of $k^2$ changes $k$ by about $\delta/(2k)$, so accuracy is lost as $k\to0$. The midpoint angles stay off the edges.

**Finite in-plane wave vector.** The roots are still given by the pencil, but heavy and light holes mix and the valence endpoint must be identified anew. The connection shown above is for $q=0$.

## Cost and scaling

A dense generalized eigensolution of size $2N$ costs of order $(2N)^3$ operations and $(2N)^2$ storage. The decomposition of $Q$ adds order $N^3$. For $M$ energies the work is of order $MN^3$; here $N=8$ and $M=60$. The eigensolutions are independent, and only the selection of the branch is sequential.

When $A_0-E$ and $A_2$ differ greatly in size, put $k=\sigma\mu$ and solve for $\mu$. The coefficients become $\sigma^2A_2$, $\sigma A_1$ and $A_0-E$. The outer two have equal norm for

$$\sigma=\sqrt{\frac{\|A_0-E\|}{\|A_2\|}},\qquad A_2\ne0.$$

The example, in eV and angstrom, was solved without this scaling. The remaining figures are in the numerical output.

## Values computed for the example and the checks

```
Gap, spin-orbit splitting: 1.42, 0.34 eV
Electron mass: 0.067 m0; Luttinger: 7.0, 2.1, 2.9
Kane energy from electron mass: 21.135 eV
Remote conduction coefficient: 1.00 (1/m0)
Remote longitudinal valence coefficient: -0.516 (1/m0)
Number of roots, eight bands: 16
Edge masses from kappa: LH 0.0893, electron 0.0670 m0
E=0.10 eV: kappa loop 0.04515, next 0.09682 1/A
E=0.40 eV: kappa loop 0.07526, next 0.19364 1/A
E=0.71 eV: kappa loop 0.08147, next 0.25798 1/A
E=1.00 eV: kappa loop 0.07323, next 0.30617 1/A
E=1.30 eV: kappa loop 0.04412, next 0.34909 1/A
Midgap distinct kappa (1/A): 0.0815 0.2580 0.2965 3.3682
Branch point: E 0.6760 eV, kappa 0.08156 1/A
Branch point from merging eigenvalues: 0.08156 1/A
Shortest amplitude decay length: 12.26 A = 1.226 nm
B from energy integral: 0.18325 eV/A = 18.32 MV/cm
B from band separation: 0.18325 eV/A
B from two-band closed form: 0.18838 eV/A
Field: 2.0 MV/cm; tunnel length 71.0 A
Exponent B/F: 9.162; exp(-B/F): 1.049e-04
Full evolution 1.5 MV/cm: P 4.577e-06, -ln P/(B/F) 1.0064
Full evolution 2.0 MV/cm: P 9.642e-05, -ln P/(B/F) 1.0092
Full evolution 3.0 MV/cm: P 2.013e-03, -ln P/(B/F) 1.0163
Same ratio without spin-orbit, 2 MV/cm: 1.0001
B without spin-orbit splitting: 0.17219 eV/A
Split case edges: LH -0.0337, HH 0.0500 eV
Split case at E=0.0590 eV: tracked 0.04934, smallest 0.02904 1/A
Largest heavy-hole weight on tracked branch: 1.6e-28
Spurious real k, remote coefficient 0.2: 9.29 1/A
Its longitudinal valence coefficient: 0.339 (1/m0)
B with remote coefficient 0.2: 0.18330 eV/A
Heating 50 K: gap falls 0.0225 eV, P times 1.322
B along [110], [111]: 0.17707, 0.17519 eV/A
Midgap growth of kappa^2 per in-plane k^2: 1.320
Same growth without valence warping: 1.00000
In-plane k that lowers P by e (estimate): 0.0237 1/A
Intrinsic layer: 100 A; voltage across it 2.00 V
Energy window: 0.58 eV, below the ionization minimum (gap)
Background doping 1e+17 cm^-3, permittivity 13.0:
  field variation across layer 0.0139 MV/cm, exponent shift 0.064
```
